# Extrapolating a charged-defect energy from two periodic cells: a program that tests the result

```python
"""
Result under test: if a charged-defect energy obeys E(L) = E_inf + a/L,
energies 2.50 eV at L = 10 angstrom and 2.80 eV at L = 20 angstrom
give E_inf = 3.10 eV. L is the cubic cell edge, a the slope,
q the defect charge in units of e, eps the relative permittivity,
alpha the simple-cubic image constant, sigma a Gaussian charge width.
Energies are in eV and lengths in angstrom.
The program also tests the origin of the 1/L law and sizes omitted effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import erf

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom


def integer_vectors(nmax):
    axis = np.arange(-nmax, nmax + 1)
    return np.meshgrid(axis, axis, axis, indexing="ij")


def periodic_energy(edge, sigma, separation=None):
    """Unit-charge Gaussian energy in a cell, with Coulomb constant = 1.

    If separation is given, use two opposite unit charges along x.
    """
    nmax = int(np.ceil(6 * edge / (2 * np.pi * sigma)))
    nx, ny, nz = integer_vectors(nmax)
    g2 = (2 * np.pi / edge)**2 * (nx**2 + ny**2 + nz**2)
    nonzero = g2 > 0
    density2 = np.exp(-sigma**2 * g2[nonzero])
    if separation is not None:
        gx = 2 * np.pi * nx[nonzero] / edge
        density2 *= 4 * np.sin(gx * separation / 2)**2
    return 2 * np.pi / edge**3 * np.sum(density2 / g2[nonzero])


def isolated_energy(sigma):
    """Real-space electrostatic self-energy of a unit Gaussian."""
    def integrand(r):
        density = np.exp(-r**2 / (2 * sigma**2))
        density /= (2 * np.pi * sigma**2)**1.5
        return 2 * np.pi * r * density * erf(r / (np.sqrt(2) * sigma))
    return quad(integrand, 0, 12 * sigma, epsabs=1e-12, epsrel=1e-11)[0]


# Linear extrapolation, by elimination and by solving the two equations.
L1, L2 = 10.0, 20.0
E1, E2 = 2.50, 2.80
slope = (E2 - E1) / (1 / L2 - 1 / L1)
E_linear = (L2 * E2 - L1 * E1) / (L2 - L1)
solution = np.linalg.solve([[1, 1 / L1], [1, 1 / L2]], [E1, E2])
assert np.allclose(solution, [E_linear, slope], atol=1e-12)
assert abs(E_linear - 3.10) < 1e-12

# Image constant: reciprocal sum against direct sum of neutral cells.
test_sigma = 0.10
alpha = 2 * (isolated_energy(test_sigma) - periodic_energy(1, test_sigma)
             + 2 * np.pi * test_sigma**2)
nmax = 40
nx, ny, nz = integer_vectors(nmax)
n2 = nx**2 + ny**2 + nz**2
point_sum = np.sum(1 / np.sqrt(n2[n2 > 0]))
face_integral = dblquad(lambda y, x: 1 / np.sqrt(x*x + y*y + 0.25),
                        -0.5, 0.5, -0.5, 0.5,
                        epsabs=1e-12, epsrel=1e-12)[0]
cube_integral = 1.5 * face_integral
site_potential = point_sum - cube_integral * (2 * nmax + 1)**2
background_r2 = 3 * quad(lambda x: x*x, -0.5, 0.5)[0]
mean_potential = 2 * np.pi / 3 * background_r2
alpha_direct = mean_potential - site_potential
# The finite direct sum leaves an error falling as 1/nmax squared.
assert abs(alpha - alpha_direct) < 1e-4

# Permittivity implied by attributing the whole slope to image charges.
eps_q1 = alpha * COULOMB / (2 * abs(slope))
eps_q2 = 4 * eps_q1


def fit_with_cubic_term(eps, charge=2):
    image_slope = -alpha * COULOMB * charge**2 / (2 * eps)
    matrix = [[1, 1 / L1**3], [1, 1 / L2**3]]
    values = [E1 - image_slope / L1, E2 - image_slope / L2]
    limit, cubic = np.linalg.solve(matrix, values)
    return limit, cubic, image_slope


eps_rough = 12.0
eps_low = 10.0
E_cubic, cubic_coeff, image_slope = fit_with_cubic_term(eps_rough)
E_cubic_low = fit_with_cubic_term(eps_low)[0]
sigma = np.sqrt(cubic_coeff * eps_rough / (2 * np.pi * 4 * COULOMB))
linear_bias = -3 * cubic_coeff / (4 * L1**3)
assert abs((E_linear - E_cubic) - linear_bias) < 1e-10

# Full periodic Gaussian energies test both inverse-edge powers.
prefactor = 4 * COULOMB / eps_rough
free_energy_gaussian = isolated_energy(sigma)
model_energies = []
for edge in (L1, L2):
    size_error = prefactor * (periodic_energy(edge, sigma)
                              - free_energy_gaussian)
    model_energies.append(E_cubic + size_error)
assert np.allclose(model_energies, [E1, E2], atol=2e-5)

# A neutral dipole has an inverse-volume error instead of a 1/L error.
dipole_sigma, separation = 0.8, 1.0
dipole_free = (2 * isolated_energy(dipole_sigma)
               - erf(separation / (2 * dipole_sigma)) / separation)
dipole_errors = []
for edge in (16.0, 32.0):
    error = periodic_energy(edge, dipole_sigma, separation) - dipole_free
    expected = -2 * np.pi * separation**2 / (3 * edge**3)
    # The next multipole contribution is of relative order 1/edge squared.
    assert abs(error / expected - 1) < 0.02
    dipole_errors.append(error)
dipole_ratio = dipole_errors[0] / dipole_errors[1]
assert abs(dipole_ratio - 8) < 0.15
E_neutral = (8 * E2 - E1) / 7
neutral_solution = np.linalg.solve(
    [[1, 1 / L1**3], [1, 1 / L2**3]], [E1, E2])
assert abs(E_neutral - neutral_solution[0]) < 1e-12

# Independent site scatter, tested by simulated pairs of calculations.
site_scatter = 0.05
limit_scatter = np.sqrt(5) * site_scatter
worst_error = 3 * site_scatter
rng = np.random.default_rng(2)
noise = rng.normal(0, site_scatter, (200000, 2))
sampled_scatter = np.std(2 * noise[:, 1] - noise[:, 0])
assert abs(sampled_scatter / limit_scatter - 1) < 0.01
corner_errors = [abs(2*y - x) for x in (-site_scatter, site_scatter)
                 for y in (-site_scatter, site_scatter)]
assert abs(max(corner_errors) - worst_error) < 1e-12

# Tunnelling between periodic copies of a zero-range bound state.
level_depth = 1.0
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e20
kappa_free = np.sqrt(level_depth / kinetic)
tx, ty, tz = integer_vectors(8)
distance = np.sqrt(tx**2 + ty**2 + tz**2)
distance = distance[distance > 0]


def image_sum(kappa, edge):
    return np.sum(np.exp(-kappa * edge * distance) / (edge * distance))


# Check the real-space bound-state condition with a reciprocal sum.
ka, kb = 0.5, 0.6
real_difference = (-ka + image_sum(ka, L1)) - (-kb + image_sum(kb, L1))
g2 = (2 * np.pi / L1)**2 * n2
g_cut = 2 * np.pi * nmax / L1
g2 = g2[g2 <= g_cut**2]
reciprocal_difference = 4 * np.pi / L1**3 * np.sum(
    1 / (g2 + ka**2) - 1 / (g2 + kb**2))
reciprocal_difference += 2 * (kb**2 - ka**2) / (np.pi * g_cut)
# The discrete spherical cutoff leaves a small counting error.
assert abs(real_difference - reciprocal_difference) < 1e-4

tunnel_shifts = []
for edge in (L1, L2):
    kappa = brentq(lambda k: k - image_sum(k, edge) - kappa_free,
                   kappa_free, 2 * kappa_free)
    tunnel_shifts.append(-2 * kinetic * (kappa**2 - kappa_free**2))
tunnel_limit_error = 2 * tunnel_shifts[1] - tunnel_shifts[0]

# Vibrational free energy: explicit levels against the closed expression.
temperature = 300.0
thermal = const.k * temperature / const.e
mode_before, mode_after = 0.050, 0.040
levels = np.arange(300) + 0.5


def vibration_free_energy(quantum):
    return -thermal * np.log(np.sum(np.exp(-levels * quantum / thermal)))


for quantum in (mode_before, mode_after):
    closed = thermal * np.log(2 * np.sinh(quantum / (2 * thermal)))
    assert abs(vibration_free_energy(quantum) - closed) < 1e-10
vibration_shift = 6 * (vibration_free_energy(mode_after)
                       - vibration_free_energy(mode_before))

# A third cell can distinguish the two fits only if it is well converged.
L3 = 30.0
third_linear = E_linear + slope / L3
third_cubic = E_cubic + image_slope / L3 + cubic_coeff / L3**3

print(f"Cell edges: {L1:.0f}, {L2:.0f} angstrom")
print(f"Input energies: {E1:.2f}, {E2:.2f} eV")
print(f"Inverse edges: {1/L1:.3f}, {1/L2:.3f} 1/angstrom")
print(f"Fitted slope: {slope:.3f} eV angstrom")
print(f"Linear isolated-defect energy: {E_linear:.3f} eV")
print(f"Size errors in the two cells: {E1-E_linear:.3f}, "
      f"{E2-E_linear:.3f} eV")
print(f"Coulomb constant: {COULOMB:.4f} eV angstrom")
print(f"Image constant, reciprocal sum: {alpha:.5f} (no unit)")
print(f"Image constant, direct sum: {alpha_direct:.5f} (no unit)")
print(f"Implied permittivity for charge 1: {eps_q1:.2f} (no unit)")
print(f"Implied permittivity for charge 2: {eps_q2:.2f} (no unit)")
print(f"Rough NiO permittivity used: {eps_rough:.1f} (no unit)")
print(f"Image slope at that permittivity: {image_slope:.3f} eV angstrom")
print(f"Cubic coefficient: {cubic_coeff:.2f} eV angstrom^3")
print(f"Gaussian charge width: {sigma:.3f} angstrom")
print(f"Limit with cubic term: {E_cubic:.3f} eV")
print(f"Bias of linear limit: {linear_bias:.3f} eV")
print(f"Lower permittivity tested: {eps_low:.1f} (no unit)")
print(f"Limit at lower permittivity: {E_cubic_low:.3f} eV")
print(f"Gaussian-model cell energies: {model_energies[0]:.4f}, "
      f"{model_energies[1]:.4f} eV")
print(f"Neutral-dipole error ratio on doubling edge: "
      f"{dipole_ratio:.3f} (no unit)")
print(f"Limit if error were purely inverse volume: {E_neutral:.3f} eV")
print(f"Third cell edge: {L3:.0f} angstrom")
print(f"Third-cell energy, linear fit: {third_linear:.4f} eV")
print(f"Third-cell energy, cubic-term fit: {third_cubic:.4f} eV")
print(f"Chosen site scatter per cell: {site_scatter:.3f} eV")
print(f"Scatter of extrapolated energy: {limit_scatter:.3f} eV")
print(f"Sampled scatter of extrapolated energy: {sampled_scatter:.3f} eV")
print(f"Worst error for that bound per cell: {worst_error:.3f} eV")
print(f"Depth of tunnelling model level: {level_depth:.2f} eV")
print(f"Isolated-level decay constant: {kappa_free:.4f} 1/angstrom")
print(f"Two-electron tunnelling shift, small cell: "
      f"{tunnel_shifts[0]:.5f} eV")
print(f"Two-electron tunnelling shift, large cell: "
      f"{tunnel_shifts[1]:.7f} eV")
print(f"Tunnelling error in linear limit: {tunnel_limit_error:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal:.5f} eV")
print(f"Mode energies before, after: {mode_before:.3f}, "
      f"{mode_after:.3f} eV")
print(f"Free-energy shift of six modes: {vibration_shift:.4f} eV")
print("success")
```

Output:

```
Cell edges: 10, 20 angstrom
Input energies: 2.50, 2.80 eV
Inverse edges: 0.100, 0.050 1/angstrom
Fitted slope: -6.000 eV angstrom
Linear isolated-defect energy: 3.100 eV
Size errors in the two cells: -0.600, -0.300 eV
Coulomb constant: 14.3996 eV angstrom
Image constant, reciprocal sum: 2.83730 (no unit)
Image constant, direct sum: 2.83730 (no unit)
Implied permittivity for charge 1: 3.40 (no unit)
Implied permittivity for charge 2: 13.62 (no unit)
Rough NiO permittivity used: 12.0 (no unit)
Image slope at that permittivity: -6.809 eV angstrom
Cubic coefficient: 46.25 eV angstrom^3
Gaussian charge width: 1.238 angstrom
Limit with cubic term: 3.135 eV
Bias of linear limit: -0.035 eV
Lower permittivity tested: 10.0 (no unit)
Limit at lower permittivity: 3.193 eV
Gaussian-model cell energies: 2.5000, 2.8000 eV
Neutral-dipole error ratio on doubling edge: 8.035 (no unit)
Limit if error were purely inverse volume: 2.843 eV
Third cell edge: 30 angstrom
Third-cell energy, linear fit: 2.9000 eV
Third-cell energy, cubic-term fit: 2.9094 eV
Chosen site scatter per cell: 0.050 eV
Scatter of extrapolated energy: 0.112 eV
Sampled scatter of extrapolated energy: 0.112 eV
Worst error for that bound per cell: 0.150 eV
Depth of tunnelling model level: 1.00 eV
Isolated-level decay constant: 0.5123 1/angstrom
Two-electron tunnelling shift, small cell: -0.03203 eV
Two-electron tunnelling shift, large cell: -0.0000848 eV
Tunnelling error in linear limit: 0.0319 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Mode energies before, after: 0.050, 0.040 eV
Free-energy shift of six modes: -0.0429 eV
success
```
